# Specific detectivity of a zero-bias photodiode limited by thermal noise

**Q:** You want to rate a photodiode that carries no bias and, in the dark, no current. Where is there any noise to limit it?

**A:** The average current is zero, but electrons still cross the junction both ways, and the two flows cancel only on average. First we must fix what is being rated. Let $\mathcal R$ be the current responsivity, in amperes of photocurrent per watt of light at a stated wavelength. If each photon yields $\eta$ electrons on average, a power $P$ brings $P\lambda/(hc)$ photons per second and hence a current

$$I_{ph}=\frac{\eta q\lambda}{hc}P,\qquad \mathcal R=\frac{\eta q\lambda}{hc}.$$

Let $i_n$ be the rms noise current in a bandwidth $\Delta f$. The noise-equivalent power NEP is the signal power whose photocurrent equals $i_n$, so $\mathcal R\,\mathrm{NEP}=i_n$. The specific detectivity is

$$D^*=\frac{\sqrt{A\,\Delta f}}{\mathrm{NEP}}=\frac{\mathcal R\sqrt{A\,\Delta f}}{i_n},$$

where $A$ is the junction area, taken equal to the light-collecting area. The task is to find $i_n$.

**Q:** Then start with one flow. How does a stream of electrons turn into a noise current?

**A:** Suppose independent transfers of charge $q$ occur at mean rate $r$. In a time $\tau$ their number $N$ has a Poisson distribution, with mean and variance both $r\tau$. The current averaged over the window is $qN/\tau$, with variance

$$\frac{q^2}{\tau^2}\,r\tau=\frac{q^2r}{\tau}.$$

Independent short pulses have no memory, so their noise spectrum is flat at frequencies well below the inverse pulse duration. Call the one-sided spectral density $S_I$, defined for positive frequencies. Averaging over $\tau$ multiplies an amplitude at frequency $f$ by $\sin(\pi f\tau)/(\pi f\tau)$, so the window passes the noise bandwidth

$$\Delta f=\int_0^\infty\left(\frac{\sin\pi f\tau}{\pi f\tau}\right)^2df=\frac{1}{\pi\tau}\int_0^\infty\frac{\sin^2x}{x^2}\,dx=\frac{1}{\pi\tau}\,\frac{\pi}{2}=\frac{1}{2\tau}.$$

The variance is $S_I\Delta f=S_I/(2\tau)$. Equating this to $q^2r/\tau$ gives $S_I=2q^2r$. This is shot noise.

**Q:** A diode has two flows, and you do not know either rate. A meter shows their difference.

**A:** Thermodynamics supplies their ratio. Connect the dark diode to a capacitor $C$ holding charge $qN$, and let everything be at temperature $T$. The stored energy is $q^2N^2/(2C)$, so the equilibrium probability is

$$p_N\propto\exp\left(-\frac{q^2N^2}{2CkT}\right).$$

A forward transfer, at rate $f$, discharges the capacitor from $N+1$ to $N$. A backward transfer, at rate $b$, charges it from $N$ to $N+1$. Since $N$ changes by single steps, a steady distribution needs equal traffic both ways across each step: $p_N\,b=p_{N+1}\,f$. Therefore

$$\frac fb=\frac{p_N}{p_{N+1}}=\exp\left(\frac{q^2[(N+1)^2-N^2]}{2CkT}\right)=\exp\left(\frac{q}{kT}\,\frac{q(N+\tfrac12)}{C}\right)=e^{qV/kT},$$

where $V=q(N+\tfrac12)/C$ is the mean of the voltages before and after the transfer. The rates belong to the diode at voltage $V$, so the ratio also holds when another circuit sets that voltage.

**Q:** How do you get from a ratio to a noise?

**A:** Through the slope of the current–voltage curve. The net current is

$$I=q(f-b)=q\,b(V)\left(e^{qV/kT}-1\right).$$

Its derivative is

$$\frac{dI}{dV}=q\,b'(V)\left(e^{qV/kT}-1\right)+\frac{q^2}{kT}\,b(V)\,e^{qV/kT}.$$

At $V=0$ the first term vanishes, whatever $b'(0)$ is. With $R_0=(dV/dI)_{V=0}$,

$$\frac1{R_0}=\frac{q^2b(0)}{kT}.$$

Treat each transfer as one independent step that moves a whole charge $q$. The two flows are then independent, so their noise powers add although their mean currents subtract. At $V=0$ we have $f=b=b(0)$, and

$$S_I=2q^2(f+b)=4q^2b(0)=\frac{4kT}{R_0}.$$

This is the thermal noise of a resistor $R_0$, reached by counting electrons.

**Q:** For an ideal diode I could have written $4qI_s$ at once. Why take the longer way?

**A:** Because the short way can fail. In an ideal diode, $I=I_s(e^{qV/kT}-1)$, so $qb=I_s$ at every voltage. Then $R_0=kT/(qI_s)$, and $4kT/R_0=4qI_s$, as you say. Now take a simple model of a diode dominated by recombination, with ideality factor 2 at every voltage:

$$I=I_0\left(e^{qV/2kT}-1\right).$$

Comparing this with $I=qb(e^{qV/kT}-1)$, and factoring $e^{qV/kT}-1=(e^{qV/2kT}-1)(e^{qV/2kT}+1)$, gives

$$qb(V)=\frac{I_0}{e^{qV/2kT}+1},\qquad qb(0)=\frac{I_0}{2}.$$

Each flow is half of $I_0$, and the noise is $4q\cdot I_0/2=2qI_0$. The slope gives $R_0=2kT/(qI_0)$, so $4kT/R_0=2qI_0$ too. The guess $4qI_0$ is twice too large. The measured $R_0$ gives the right noise in both cases. Real recombination goes through traps in two correlated steps, so these two flows are only a model of it. A midgap trap located where electron and hole densities are equal, with equal capture coefficients, obeys this same law. Its low-frequency noise at zero bias is still $4kT/R_0$, but under bias it falls below $2q^2(f+b)$, down to half of it in strong reverse bias. So $R_0$ is the quantity to trust. It should be measured at zero bias: a real recombination current follows the model law only roughly there, so an $I_0$ fitted under forward bias can give a wrong slope.

**Q:** I still distrust the independence of the two flows. When the voltage fluctuates, the rates change.

**A:** They do, and this feedback can be included. I solved the rate equations for $N$ on the capacitor numerically, with $q^2/(CkT)=10^{-3}$ and rates that follow the instantaneous voltage. The low-frequency voltage noise, divided by the thermal value $4kTR_0$, came out as 1.00025 for ideality factor 1 and 1.00019 for factor 2. For factor 2, the corresponding current noise was 0.500 of $4qI_0$.

There is also a road that counts no electrons. Let a noise current of flat density $S_I$ feed $R_0$ and $C$ in parallel. The admittance is $1/R_0+2\pi ifC$, so

$$\langle V^2\rangle=\int_0^\infty\frac{S_IR_0^2}{1+(2\pi fR_0C)^2}\,df=\frac{S_IR_0^2}{2\pi R_0C}\int_0^\infty\frac{dx}{1+x^2}=\frac{S_IR_0}{4C},$$

with $x=2\pi fR_0C$ and the last integral equal to $\pi/2$. Equipartition requires $\tfrac12C\langle V^2\rangle=\tfrac12kT$, so $S_IR_0/(4C)=kT/C$ and again $S_I=4kT/R_0$. This argument assumes a flat spectrum and a linear response. For $C=1$ nF at 295 K the rms voltage is 2.0 µV, far below $kT/q=25.4$ mV, so the diode is indeed nearly linear over its own fluctuations.

**Q:** Very well. What is the detectivity?

**A:** In a bandwidth $\Delta f$ the noise current is $i_n=\sqrt{4kT\,\Delta f/R_0}$. Put this into the definition:

$$D^*=\mathcal R\sqrt{A\,\Delta f}\,\sqrt{\frac{R_0}{4kT\,\Delta f}}=\mathcal R\sqrt{\frac{R_0A}{4kT}}.$$

The bandwidth cancels. The temperature $T$ is that of the diode. The result requires a dark diode in equilibrium, a weak signal, negligible readout noise, and frequencies below the inverse carrier transit and response times. It also needs $hf\ll kT$; at 295 K, $kT/h$ is 6.15 THz.

**Q:** The area is still there. I thought $D^*$ was meant to be independent of size.

**A:** It is, if the current flows uniformly through the junction. Then $1/R_0=gA$, with $g$ a conductance per unit area, and $R_0A=1/g$. Leakage along the edge adds a term proportional to the perimeter $L$:

$$\frac1{R_0}=gA+g_LL,\qquad\frac1{R_0A}=g+g_L\frac LA.$$

For a circle of diameter $d$, $L/A=4/d$. A smaller diode then has a smaller $R_0A$ and, at equal responsivity, a smaller $D^*$. The formula still holds for each diode with its own $R_0A$.

**Q:** Give me numbers, with units that work out.

**A:** Take an ideal diode of 1.0 mm diameter at 295 K, with saturation current density $J_s=1.30$ mA/cm², cutoff wavelength 2.5 µm, and $\eta=0.70$ at 2.0 µm. The area is 0.00785 cm² and $I_s=10.21$ µA, so

$$R_0=\frac{25.421\ \text{mV}}{10.210\ \mu\text{A}}=2490\ \Omega,\qquad R_0A=19.55\ \Omega\,\text{cm}^2.$$

A photon at the cutoff has energy 0.4959 eV, so one at 2.0 µm has $0.4959\times2.5/2.0=0.620$ eV. Each watt therefore gives $\mathcal R=0.70/0.620=1.129$ A/W. With $4kT=1.629\times10^{-20}$ J,

$$D^*=1.129\sqrt{\frac{19.55}{1.629\times10^{-20}}}=3.91\times10^{10}\ \text{cm}\,\sqrt{\text{Hz}}/\text{W},$$

or $3.91\times10^8$ m√Hz/W. For the units, $\Omega=\text{W/A}^2$ and $\text{J}=\text{W s}$, so $\sqrt{\Omega/\text{J}}=\sqrt{\text{Hz}}/\text{A}$. The ampere cancels against that in $\mathcal R$, and the centimetre comes from $\sqrt A$.

The noise current is 2.56 pA/√Hz, and the NEP is $2.56/1.129=2.27$ pW/√Hz.

**Q:** That is the formula evaluated. Does a detector that merely counts electrons agree?

**A:** I simulated one with random forward and backward transfers in 200,000 windows of 10 µs, and a second set of windows with 1 µW of light, whose photons were converted at random with probability 0.70. The definition of $D^*$, applied to the counts, gave $3.905\times10^{10}$ cm√Hz/W. With a quarter of the area and 4 µs windows it gave $3.917\times10^{10}$. Both lie within 0.2 % of the formula, about the statistical error of the simulation.

**Q:** You left out the photons from the warm room. Surely they add shot noise.

**A:** Not if the room is at the diode's temperature. The diode and its surroundings are then in equilibrium together, and $4kT/R_0$ already covers every process that carries current across the junction, including absorption and emission of thermal radiation. Adding $2qJ_{amb}$ for the ambient photocurrent density would count it twice. Here the slip would hardly show, since $J_{amb}=0.26$ µA/cm² against $J_s=1300$ µA/cm². In the opposite limit, where radiation alone sets the dark current and $J_s=J_{amb}$, the noise power would come out as $4qJ_s+2qJ_s$ per unit area, half as much again as the true value.

**Q:** And if the scene is hotter than the diode?

**A:** Then equilibrium is lost. Let $J_x$ be the excess photocurrent density over the ambient one. If these carriers form an independent stream and leave the dark transfers unchanged, an ideal diode has

$$S_I=4qJ_sA+2qJ_xA=4qJ_sA\left(1+\frac{J_x}{2J_s}\right),$$

and $D^*$, which varies as $S_I^{-1/2}$, is multiplied by $(1+J_x/2J_s)^{-1/2}$. Suppose a black scene at 500 K fills the whole hemisphere, and let $\eta$ be 0.70 at all wavelengths up to the cutoff. Then $J_x=1.40$ mA/cm², and the factor is $(1+1.40/2.60)^{-1/2}=0.806$. The counting simulation with this extra stream gave 0.807.

A strong signal does the same. Its shot noise equals the thermal noise when $2qI_{ph}=4qI_s$, so $I_{ph}=2I_s=20.4$ µA. That takes $20.4/1.129=18.1$ µW of light.

**Q:** Would reverse bias help? The slope resistance becomes enormous.

**A:** The slope resistance may not be used there. For an ideal diode $qb=I_s$ and $qf=I_se^{qV/kT}$, so

$$S_I=2q^2(f+b)=2qI_s\left(e^{qV/kT}+1\right).$$

Under strong reverse bias this tends to $2qI_s$, half the zero-bias value, while $4kT$ divided by the slope resistance would tend to zero. At fixed responsivity, the ideal diode gains a factor $\sqrt2$ in $D^*$. But the dark current is no longer zero on average, and it brings low-frequency noise with it. Suppose this noise has an amplitude of $10^{-3}$ of the current per √Hz at 1 Hz, falling as $1/\sqrt f$. Then 10.2 µA of dark current gives 0.32 nA/√Hz at 1 kHz, more than a hundred times the thermal noise at zero bias, and the gain is far outweighed. This verdict depends on the assumed coefficient. The loss equals the gain when the 1/f power equals the $2qI_s$ saved, which at 1 kHz takes a coefficient of $\sqrt{2qf/I_s}=5.6\times10^{-6}$; below that, reverse bias helps. The coefficient, and the part of the dark current it applies to, must be measured for the diode at hand.

**Q:** Zero bias is never perfect either, and someone has to amplify these picoamperes.

**A:** Take a transimpedance amplifier with input voltage noise $e_n=1$ nV/√Hz, negligible input current noise and feedback resistor $R_f=1$ MΩ. Its feedback makes the input node follow $e_n$. A current $e_n/R_0$ then flows in the diode and must come through $R_f$, so the output is $e_n+e_nR_f/R_0$. A signal current $I$ gives an output of size $IR_f$. Dividing by $R_f$, the equivalent input current is

$$e_n\left(\frac1{R_0}+\frac1{R_f}\right)=0.40\ \text{pA}/\sqrt{\text{Hz}},$$

which adds 2.5 % to the thermal noise power. The resistor's own noise, $4kT/R_f$, adds $R_0/R_f=0.25$ %.

An offset of 25 µV drives 10.0 nA through $R_0$. Assume 1/f noise with an amplitude of $10^{-3}$ of this current per √Hz at 1 Hz. With the light chopped at 1 kHz, it is $10.0\ \text{nA}\times10^{-3}/\sqrt{1000}=0.32$ pA/√Hz, or 1.5 % of the thermal power. Together the three multiply $D^*$ by 0.979. The amplifier's input current noise must be checked as well: 1 pA/√Hz would add $(1/2.56)^2=15$ % of the thermal power and lower the factor to 0.915. The diode's 1 nF can be ignored at 1 kHz; above $1/(2\pi R_0C)=64$ kHz its admittance exceeds $1/R_0$, and the amplifier's contribution grows.

**Q:** How near is all this to a diode I could buy?

**A:** The parameters are round values meant for an uncooled short-wave infrared photodiode with a cutoff near 2.5 µm. Take the resulting $R_0A$ and $D^*$ as an illustration, and use the data sheet or a measurement for a particular diode. A real dark current mixes diffusion, recombination and edge leakage, so the assumed ideality factor of 1 is doubtful, but at the same $R_0A$ and $\mathcal R$ this leaves the thermal limit unchanged. The assumption of negligible readout and 1/f noise is also broken, by 2 % of $D^*$ with the values above. The 1/f coefficient is the least certain: ten times larger, it would add noise power equal to 154 % of the thermal noise power and cut $D^*$ to about 0.62 of the thermal limit.

**Q:** The formula has $T$ in the denominator. Is that why people cool these detectors?

**A:** That explicit factor is the small part. For the ideal diode, insert $R_0A=kT/(qJ_s)$:

$$D^*=\mathcal R\sqrt{\frac{kT}{qJ_s}\,\frac1{4kT}}=\frac{\mathcal R}{2\sqrt{qJ_s}}.$$

The explicit temperature cancels, and what remains is the dark current. Diffusion current is proportional to the minority-carrier density, hence to $n_i^2$, the square of the intrinsic density. For non-degenerate carriers in parabolic bands, $n_i^2\propto T^3e^{-E_g/kT}$.

Cool from 295 K to 285 K, holding the responsivity, gap, doping, diffusion coefficients and lifetimes fixed. With $E_g=0.4959$ eV, $E_g/kT$ rises from 19.51 to 20.19, and $n_i^2$ falls to

$$\left(\frac{285}{295}\right)^3e^{-0.684}=0.455$$

of its former value. So $D^*$ rises by a factor $0.455^{-1/2}=1.48$.

If recombination through midgap traps in the depletion region dominates, and the effective width of the recombination zone is also held fixed, then $I_0\propto n_i$ and $R_0=2kT/(qI_0)$. The explicit temperature cancels again, and $D^*\propto n_i^{-1/2}$ rises by a factor $0.455^{-1/4}=1.22$. The gain from 10 K of cooling thus depends on which process carries the dark current. The value 1.22 depends on those assumptions: in an abrupt-junction model with fixed lifetimes, where the width is free to change, it becomes about 1.25 to 1.27 for midgap traps and about 1.3 for traps 0.1 eV off midgap. Both simple factors, 1.48 and 1.22, assume a fixed gap. In a real InGaAs diode with this cutoff the gap also widens by about 3 meV, which would raise them to about 1.58 and 1.26 if the responsivity and the other quantities stayed fixed.

## Calculated quantities

```
INPUTS (rough, round values)
diode temperature: 295 K
junction diameter: 1.0 mm
saturation current density: 1.30 mA/cm2
quantum efficiency: 0.70
signal wavelength: 2.00 um
cutoff wavelength: 2.50 um
diode capacitance: 1.0 nF
MAIN RESULTS
thermal voltage kT/q: 25.421 mV
junction area: 0.00785 cm2
saturation current: 10.210 uA
zero-bias resistance R0: 2489.8 ohm
R0A: 19.555 ohm cm2
responsivity: 1.1292 A/W
4kT: 1.6292e-20 J
thermal noise current: 2.5580 pA/sqrt(Hz)
NEP: 2.2654 pW/sqrt(Hz)
D*: 3.9121e+10 cm sqrt(Hz)/W
D* converted: 3.9121e+08 m sqrt(Hz)/W
TESTS OF THE DERIVATION
master equation / (4kT/R0), ideality 1: 1.00025
master equation / (4kT/R0), ideality 2: 1.00019
master equation / (4q I_0), ideality 2: 0.50009
rms voltage on capacitor: 2.018 uV
window bandwidth times window length: 0.4999
D* by counting, full area, 10 us: 3.905e+10 cm sqrt(Hz)/W
D* by counting, area/4, 4 us: 3.917e+10 cm sqrt(Hz)/W
NEGLECTED EFFECTS
amplifier voltage noise: 1.0 nV/sqrt(Hz)
feedback resistance: 1.0 Mohm
offset voltage: 25 uV
offset current: 10.04 nA
1/f coefficient at 1 Hz: 1.0e-03 per sqrt(Hz)
chopping frequency: 1.0 kHz
amplifier / thermal noise power: 2.48 %
feedback / thermal noise power: 0.25 %
1/f / thermal noise power: 1.54 %
D* factor from these three: 0.9793
R0 C corner frequency: 63.9 kHz
quantum limit frequency kT/h: 6.15 THz
ambient photocurrent density: 0.259 uA/cm2
scene temperature (full hemisphere): 500 K
excess scene photocurrent density: 1.400 mA/cm2
D* factor with hot scene: 0.8062
same factor by counting: 0.807
signal power, shot = thermal noise: 18.08 uW
gap from cutoff: 0.4959 eV
cooled diode temperature: 285 K
D* factor on cooling, diffusion: 1.483
D* factor on cooling, recombination: 1.218
```
